**Round-off floor of the eigenvector residual on a finite-difference grid**

For the Hamiltonian $H$ with hopping $t=\hbar^2/(2mh^2)$ in $d$ dimensions, an eigenvector rounded to nearest with unit roundoff $u$ has a residual of at most $u\|H-\lambda\|$ and, for a low-lying state with $V\ll t$, typically $F=\rho u\sqrt{4d^2+2d}\,t$, where $\rho=1/\sqrt{8\ln2}$ and $\|H\|\approx4dt$. The model is an electron in a harmonic well with $\hbar\omega=1$ eV between hard walls, in eV and Å. The program asserts the bounds on $\|H\|$, on the storage residual and on the single-precision matrix-vector error, and it asserts agreement of measured residuals with $F$ in 1D single, 3D single and 1D double precision, the last for the lowest sine state of an empty box, by exact integer arithmetic. It asserts that inverse iteration stalls near $\sqrt{2F^2+\|P\Delta Hx\|^2}$ in all-single arithmetic with $Hx$ formed from separately rounded matrix entries ($\Delta H$ is the rounding of the matrix, $P$ the projector off $x$), near $F$ with a double residual, and near $\sqrt2F_{64}$ with double storage and a single solve, with exponents of $h$ within 0.1 of $-2$. It also asserts the second-order Rayleigh-quotient error $2d\rho^2u^2t$ in 1D, the first-order shift from the rounded matrix, the linear-system residual, and the lower residual near $\rho ut$ from nearest-plane rounding. In 3D at $h=0.2$ Å the output gives $\|H\|=1146.7$ eV, $F=1.56\times10^{-5}$ eV in single precision and, from the formula, $2.9\times10^{-14}$ eV in double. A tolerance of $10^{-6}$ eV meets the single-precision storage floor at $h=0.79$ Å.

## Verification by program

```python
# Result under test: for the finite-difference Hamiltonian H (hopping t = hbar^2/(2 m h^2),
# dimension d, diagonal 2 d t + V), an eigenvector rounded to nearest with unit roundoff u has
# residual |(H-lam)x|/|x| <= u |H-lam|, typically F = rho u sqrt(4d^2+2d) t for low-lying
# states with V << t, where rho = 1/sqrt(8 ln 2) and |H| ~ 4 d t ~ 1/h^2. In 1D, same-precision
# inverse iteration that forms Hx from separately rounded stored entries stalls near
# sqrt(12 rho^2 u^2 t^2 + |P dH x|^2), dH = rounding of the matrix, P = projector off x.
# Model: electron in a harmonic well with hard walls. Energies in eV, lengths in Angstrom.
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded

f32, f64 = np.float32, np.float64
hbar, me, qe, eV = sc.hbar*1e7, sc.m_e*1e3, sc.e*sc.c*10, sc.e*1e7   # cgs-Gaussian
K = hbar**2/(2*me)/eV*1e16
Eh = me*qe**4/hbar**2/eV
assert abs(Eh/sc.value('Hartree energy in eV') - 1) < 1e-7
u32, u64, hw = 2.0**-24, 2.0**-53, 1.0
rho = 1/math.sqrt(8*math.log(2))
z = 2.0**np.random.default_rng(1).random(400000)
rho_s = math.sqrt(np.mean(((z.astype(f32) - z)/z)**2))/u32
assert abs(rho_s/rho - 1) < 0.01
print(f"hbar^2/2m = {K:.5f} eV A^2, hartree = {Eh:.4f} eV, hbar*omega = {hw} eV")
print(f"oscillator length = {math.sqrt(2*K/hw):.4f} A")
print(f"u32 = {u32:.4e}, u64 = {u64:.4e}, rho = {rho:.4f}, sampled rho = {rho_s:.4f}")
print(f"F/(u 4dt): d=1 {rho*6**.5/4:.4f}, d=3 {rho*42**.5/12:.4f}")

def grid(h, L):
    n = round(L/h) - 1
    x = -L/2 + h*np.arange(1, n+1) + 0.37      # offset breaks mirror symmetry
    t, V = K/h**2, hw**2*x**2/(4*K)
    return n, x, t, V, 2*t + V
def applyH(a, t, x):
    y = (a if x.ndim == 1 else a[:, None])*x
    y[1:] -= t*x[:-1]
    y[:-1] -= t*x[1:]
    return y
def spectrum(a, t):
    off = -t*np.ones(len(a)-1)
    w, v = eigh_tridiagonal(a, off, select='i', select_range=(0, 1))
    top = eigh_tridiagonal(a, off, eigvals_only=True, select='i', select_range=(len(a)-1,)*2)[0]
    return w[0], w[1], v[:, 0]*np.sign(v[:, 0].sum()), top
def scales(M): return 2.0**((np.arange(M) + 0.5)/M)
def rms(q): return math.sqrt(np.mean(np.square(q)))
def res_double(a, t, x):
    x = x.astype(f64); y = applyH(a, t, x)
    return np.linalg.norm(y - (x@y)/(x@x)*x)/np.linalg.norm(x)
def res_exact(a, t, x):      # exact integer arithmetic
    X = np.array([int(math.ldexp(q, 110)) for q in x], dtype=object)
    A = np.array([int(math.ldexp(q, 60)) for q in a], dtype=object)
    Y = applyH(A, int(math.ldexp(t, 60)), X)
    num, den = int(np.dot(X, Y)), int(np.dot(X, X))
    R = Y*den - X*num
    return math.sqrt(int(np.dot(R, R))/den**3)/2.0**60
def rayleigh(t, V, X):       # cancellation-free form
    P = np.pad(X, ((1, 1), (0, 0)))
    return (t*(np.diff(P, axis=0)**2).sum(0) + (V[:, None]*X**2).sum(0))/(X**2).sum(0)
def iterate(a, t, xg, c, mode):
    a3, t3 = a.astype(f32), f32(t)
    ab = np.empty((3, len(a)), f32); ab[0] = -t3; ab[1] = a3; ab[2] = -t3
    x = (c*np.exp(-0.5*(xg/3.5)**2)*(1 + 0.02*xg)).astype(f64 if mode == 'double' else f32)
    for _ in range(40):
        if mode == 'single':
            y = applyH(a3, t3, x); r = y - (x@y)/(x@x)*x
            assert r.dtype == f32
        else:
            xd = x.astype(f64); y = applyH(a, t, xd); r = y - (xd@y)/(xd@xd)*xd
        d = solve_banded((1, 1), ab, r.astype(f32))
        assert d.dtype == f32
        x = x - d.astype(x.dtype)
    return x

hs, stall = [0.08, 0.04, 0.02, 0.01], {'store': [], 'single': [], 'mixed': [], 'double': []}
for h in hs:
    n, xg, t, V, a = grid(h, 32.0)
    lam, lam1, v, top = spectrum(a, t)
    assert 4*t*math.cos(math.pi/(2*n+2))**2 <= top <= 4*t + V.max()
    c = scales(200); X = v[:, None]*c; X3 = X.astype(f32); Xd = X3.astype(f64)
    rn = np.linalg.norm(applyH(a, t, Xd) - lam*Xd, axis=0)/c
    assert rn.max() <= u32*(top - lam)
    col2 = (a - lam)**2 + 2*t*t; col2[[0, -1]] -= t*t
    ulp_pred = math.sqrt(np.mean((col2[:, None]*np.spacing(X3).astype(f64)**2/12).sum(0)/c**2))
    F = rho*u32*6**.5*t
    assert abs(rms(rn)/ulp_pred - 1) < 0.04 and abs(rms(rn)/F - 1) < 0.04
    dq = np.mean(rayleigh(t, V, Xd) - rayleigh(t, V, v[:, None])[0])
    assert abs(dq/(rho**2*u32**2*2*t) - 1) < 0.06
    a3, t3 = a.astype(f32), f32(t)
    ev = np.linalg.norm(applyH(a3, t3, X3) - applyH(a, t, Xd), axis=0)/np.linalg.norm(Xd, axis=0)
    assert ev.max() <= 4*u32/(1 - 4*u32)*top
    dHv = applyH(a3.astype(f64) - a, float(t3) - t, v); shift = v@dHv
    perp = np.linalg.norm(dHv - shift*v)
    lam3 = spectrum(a3.astype(f64), float(t3))[0]
    assert abs(lam3 - lam - shift) < 1.1*perp**2/(lam1 - lam) + 1e-9
    s1 = rms([res_double(a, t, iterate(a, t, xg, q, 'single')) for q in scales(16)])
    s2 = rms([res_double(a, t, iterate(a, t, xg, q, 'mixed')) for q in scales(16)])
    s3 = rms([res_exact(a, t, iterate(a, t, xg, q, 'double')) for q in scales(8)])
    p1, p3 = math.sqrt(12*(rho*u32*t)**2 + perp**2), 12**.5*rho*u64*t
    assert abs(s1/p1 - 1) < 0.15 and abs(s2/F - 1) < 0.10 and abs(s3/p3 - 1) < 0.12
    for key, val in zip(stall, (rms(rn), s1, s2, s3)): stall[key].append(val)
    b = np.exp(-(xg/2)**2)
    xs = solve_banded((1, 1), np.array([-t + 0*a, a, -t + 0*a]), b)
    rl = np.linalg.norm(b[:, None]*c - applyH(a, t, (xs[:, None]*c).astype(f32).astype(f64)), axis=0)/c
    assert abs(rms(rl)/np.linalg.norm(xs)/F - 1) < 0.04
    assert rl.max()/np.linalg.norm(b) <= u32*top/lam
    print(f"1D h={h} A: N={n}, t={t:.2f}, |H|={top:.1f}, lam0={lam:.6f}, lam1={lam1:.6f} eV")
    print(f"  u32|H|={u32*top:.3e}, F32={F:.3e}, rounded vector={rms(rn):.3e} eV")
    print(f"  stall single={s1:.3e} (pred {p1:.3e}, |P dH x|={perp:.3e}), mixed={s2:.3e} eV")
    print(f"  stall double={s3:.3e} (pred {p3:.3e}), u64|H|={u64*top:.3e} eV")
    print(f"  Rayleigh err={dq:.3e} (pred {rho**2*u32**2*2*t:.3e}), matrix shift={lam3-lam:.3e} eV")
    print(f"  linear |r|/|b|={rms(rl)/np.linalg.norm(b):.3e}, u32*kappa={u32*top/lam:.3e}")
    if h >= 0.04:   # correlated (nearest-plane) rounding
        R = np.linalg.qr(np.diag(a - lam) - t*np.eye(n, k=1) - t*np.eye(n, k=-1))[1]
        S = np.cumsum(v**2)
        assert np.allclose(abs(np.diag(R))[:-1], t*np.sqrt(S[1:]/S[:-1]), rtol=1e-4, atol=0)
        Xb = v[:, None]*scales(40); E = np.zeros_like(Xb); Z = np.zeros_like(Xb)
        for k in range(n-1, -1, -1):
            tgt = Xb[k] if k == n-1 else Xb[k] - (R[k, k+1:k+3]@E[k+1:k+3])/R[k, k]
            Z[k] = tgt.astype(f32); E[k] = Z[k] - Xb[k]
        rb = rms(np.linalg.norm(applyH(a, t, Z) - lam*Z, axis=0)/np.linalg.norm(Z, axis=0))
        pb = rho*u32*t*math.sqrt(np.sum(v[:-1]**2*S[1:]/S[:-1]))
        assert abs(rb/pb - 1) < 0.06
        print(f"  correlated rounding={rb:.3e} (pred {pb:.3e}, rho u t={rho*u32*t:.3e}) eV")
slopes = {k: np.polyfit(np.log(hs), np.log(q), 1)[0] for k, q in stall.items()}
assert all(abs(s + 2) < 0.1 for s in slopes.values())
print("exponent of h: " + ", ".join(f"{k} {s:.3f}" for k, s in slopes.items()))

# double-precision storage floor: exact box sine state, correctly rounded
mp.mp.dps = 40
n, t = 2000, K/0.02**2
Sn = [int(mp.floor(mp.ldexp(mp.sin(mp.pi*j/(n+1)), 100))) for j in range(1, n+1)]
meas, pred = [], []
for q in scales(8):
    C = int(q*2**30); x = np.array([(s*C)/2**130 for s in Sn])
    meas.append(res_exact(np.full(n, 2*t), t, x))
    pred.append(t*math.sqrt(6*np.sum(np.spacing(x)**2)/12/(x@x)))
assert abs(rms(meas)/rms(pred) - 1) < 0.04 and abs(rms(meas)/(rho*u64*6**.5*t) - 1) < 0.08
print(f"box N={n} h=0.02 A: double residual={rms(meas):.3e}, F64={rho*u64*6**.5*t:.3e} eV")

for h, M in ((0.8, 60), (0.4, 24), (0.2, 10)):
    n, xg, t, V, a = grid(h, 16.0)
    lam, lam1, v, top = spectrum(a, t)
    psi = np.einsum('i,j,k->ijk', v, v, v)
    D = a[:, None, None] + a[None, :, None] + a[None, None, :] - 3*lam
    rn = []
    for q in scales(M):
        p = (q*psi).astype(f32).astype(f64); y = D*p
        y[1:] -= t*p[:-1]; y[:-1] -= t*p[1:]
        y[:, 1:] -= t*p[:, :-1]; y[:, :-1] -= t*p[:, 1:]
        y[:, :, 1:] -= t*p[:, :, :-1]; y[:, :, :-1] -= t*p[:, :, 1:]
        rn.append(np.linalg.norm(y)/q)
    F = rho*u32*42**.5*t
    assert max(rn) <= u32*3*(top - lam) and abs(rms(rn)/F - 1) < 0.05
    print(f"3D h={h} A: n={n}^3, t={t:.3f}, 12t={12*t:.1f}, |H|={3*top:.1f}, lam0={3*lam:.5f} eV")
    print(f"  rounded vector={rms(rn):.3e}, F32={F:.3e} eV")
print(f"3D h=0.2 A: |H| = {3*top:.1f} eV = {3*top/Eh:.2f} hartree")
for name, u in (("single", u32), ("double", u64)):
    F = rho*u*42**.5*t
    print(f"{name}: u|H| = {u*3*top:.3e} eV = {u*3*top/Eh:.3e} hartree")
    print(f"{name}: F = {F:.3e} eV = {F/Eh:.3e} hartree")
    print(f"{name}: Rayleigh err rho^2 u^2 6t = {rho**2*u*u*6*t:.3e} eV")
    print(f"{name}: h_min for tol 1e-6 eV = {math.sqrt(rho*u*42**.5*K/1e-6):.3e} A")
print("ALL CHECKS PASSED")
```

It prints:

```
hbar^2/2m = 3.80998 eV A^2, hartree = 27.2114 eV, hbar*omega = 1.0 eV
oscillator length = 2.7604 A
u32 = 5.9605e-08, u64 = 1.1102e-16, rho = 0.4247, sampled rho = 0.4242
F/(u 4dt): d=1 0.2601, d=3 0.2293
1D h=0.08 A: N=399, t=595.31, |H|=2393.0, lam0=0.499974, lam1=1.499869 eV
  u32|H|=1.426e-04, F32=3.691e-05, rounded vector=3.654e-05 eV
  stall single=6.067e-05 (pred 6.296e-05, |P dH x|=3.520e-05), mixed=3.690e-05 eV
  stall double=9.358e-14 (pred 9.723e-14), u64|H|=2.657e-13 eV
  Rayleigh err=7.489e-13 (pred 7.628e-13), matrix shift=2.806e-05 eV
  linear |r|/|b|=6.694e-05, u32*kappa=2.853e-04
  correlated rounding=1.522e-05 (pred 1.534e-05, rho u t=1.507e-05) eV
1D h=0.04 A: N=799, t=2381.24, |H|=9536.8, lam0=0.499993, lam1=1.499967 eV
  u32|H|=5.684e-04, F32=1.476e-04, rounded vector=1.472e-04 eV
  stall single=2.481e-04 (pred 2.498e-04, |P dH x|=1.371e-04), mixed=1.479e-04 eV
  stall double=3.943e-13 (pred 3.889e-13), u64|H|=1.059e-12 eV
  Rayleigh err=3.048e-12 (pred 3.051e-12), matrix shift=1.054e-04 eV
  linear |r|/|b|=2.656e-04, u32*kappa=1.137e-03
  correlated rounding=6.036e-05 (pred 6.083e-05, rho u t=6.027e-05) eV
1D h=0.02 A: N=1599, t=9524.96, |H|=38111.6, lam0=0.499998, lam1=1.499992 eV
  u32|H|=2.272e-03, F32=5.906e-04, rounded vector=5.893e-04 eV
  stall single=9.908e-04 (pred 1.002e-03, |P dH x|=5.538e-04), mixed=5.797e-04 eV
  stall double=1.521e-12 (pred 1.556e-12), u64|H|=4.231e-12 eV
  Rayleigh err=1.215e-11 (pred 1.220e-11), matrix shift=3.618e-04 eV
  linear |r|/|b|=1.065e-03, u32*kappa=4.543e-03
1D h=0.01 A: N=3199, t=38099.82, |H|=152411.1, lam0=0.500000, lam1=1.499998 eV
  u32|H|=9.084e-03, F32=2.362e-03, rounded vector=2.370e-03 eV
  stall single=4.036e-03 (pred 4.042e-03, |P dH x|=2.275e-03), mixed=2.336e-03 eV
  stall double=6.249e-12 (pred 6.223e-12), u64|H|=1.692e-11 eV
  Rayleigh err=4.908e-11 (pred 4.882e-11), matrix shift=1.498e-03 eV
  linear |r|/|b|=4.285e-03, u32*kappa=1.817e-02
exponent of h: store -2.006, single -2.017, mixed -1.992, double -2.013
box N=2000 h=0.02 A: double residual=1.127e-12, F64=1.100e-12 eV
3D h=0.8 A: n=19^3, t=5.953, 12t=71.4, |H|=75.2, lam0=1.49481 eV
  rounded vector=9.690e-07, F32=9.765e-07 eV
3D h=0.4 A: n=39^3, t=23.812, 12t=285.7, |H|=289.4, lam0=1.50064 eV
  rounded vector=3.938e-06, F32=3.906e-06 eV
3D h=0.2 A: n=79^3, t=95.250, 12t=1143.0, |H|=1146.7, lam0=1.50208 eV
  rounded vector=1.563e-05, F32=1.562e-05 eV
3D h=0.2 A: |H| = 1146.7 eV = 42.14 hartree
single: u|H| = 6.835e-05 eV = 2.512e-06 hartree
single: F = 1.562e-05 eV = 5.742e-07 hartree
single: Rayleigh err rho^2 u^2 6t = 3.661e-13 eV
single: h_min for tol 1e-6 eV = 7.906e-01 A
double: u|H| = 1.273e-13 eV = 4.678e-15 hartree
double: F = 2.910e-14 eV = 1.070e-15 hartree
double: Rayleigh err rho^2 u^2 6t = 1.270e-30 eV
double: h_min for tol 1e-6 eV = 3.412e-05 A
ALL CHECKS PASSED
```
